# Why a Symmetric Ferroelectric Tunnel Junction Shows No Linear Electroresistance: a numerical check

```python
# Result under test: a ferroelectric tunnel junction with identical electrodes
# and a mirror-symmetric unpolarised barrier has G(-P) = G(P) at zero bias,
# while at finite bias J(V,-P) = -J(-V,P), so the states differ from order V^2.
# P: polarization (C/m2), V: bias (V), U: electron potential energy (eV),
# T: transmission, J: current density (A/cm2), G: conductance (S/cm2).
# lam: electrode screening lengths (nm), phi: mean barrier height (eV),
# cap: extra height (eV) of a fixed layer at the right face of the barrier.
# Lengths are in nm; the barrier occupies -D/2 < z < D/2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded

D, EPS_B, EPS_E, E_FERMI, TEMP = 3.0, 60.0, 4.0, 3.0, 300.0
P0, PAD, H, CAP_WIDTH = 0.15, 2.4, 0.01, 0.6
KT = sc.k * TEMP / sc.e
C = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18        # 1/(eV nm2)
EPS0_NM = sc.epsilon_0 * 1e9                      # P/EPS0_NM is in V/nm
PREF = sc.e**3 * sc.m_e / (2 * np.pi**2 * sc.hbar**3) / 1e4
ENERGY = np.linspace(-1.5, 1.5, 601)
DE = ENERGY[1] - ENERGY[0]


def device(lam=(0.14, 0.14), phi=1.0, cap=0.0):
    return dict(lam=lam, phi=phi, cap=cap)


def face_shifts(P, V, dev):
    """Band bending (eV) at the left and right electrode faces."""
    sl, sr = (x / EPS_E for x in dev["lam"])
    sigma = (P / EPS0_NM * D / EPS_B - V) / (sl + sr + D / EPS_B)
    return sigma * sl, -sigma * sr


def profile(z, P, V, dev):
    ul, ur = face_shifts(P, V, dev)
    ll, lr = dev["lam"]
    left = V / 2 - E_FERMI + ul * np.exp(-np.maximum(-z - D / 2, 0) / ll)
    right = -V / 2 - E_FERMI + ur * np.exp(-np.maximum(z - D / 2, 0) / lr)
    a, b = V / 2 + ul, -V / 2 + ur
    inside = dev["phi"] + (a + b) / 2 + (b - a) * z / D
    inside = inside + dev["cap"] * (z > D / 2 - CAP_WIDTH)
    return np.where(z < -D / 2, left, np.where(z > D / 2, right, inside))


def transmission(P, V, dev):
    """Propagate the outgoing wave from right to left through thin slices."""
    n = int(round((D + 2 * PAD) / H))
    z = (np.arange(n) + 0.5) * H - D / 2 - PAD
    kl = np.sqrt(C * (ENERGY + E_FERMI - V / 2))
    kr = np.sqrt(C * (ENERGY + E_FERMI + V / 2))
    psi, dpsi = np.ones_like(kr) + 0j, 1j * kr
    for u in profile(z, P, V, dev)[::-1]:
        q2 = C * (ENERGY - u) + 1e-12 + 0j
        q = np.sqrt(q2)
        c, s = np.cos(q * H), np.sin(q * H) / q
        psi, dpsi = c * psi - s * dpsi, q2 * s * psi + c * dpsi
    incident = (psi + dpsi / (1j * kl)) / 2
    return kr / kl / np.abs(incident)**2


FERMI = 1 / (1 + np.exp(ENERGY / KT))


def conductance(P, dev, weight=FERMI):
    return PREF * np.sum(transmission(P, 0.0, dev) * weight) * DE


def current(P, V, dev, frozen=False):
    supply = KT * (np.logaddexp(0, (V / 2 - ENERGY) / KT)
                   - np.logaddexp(0, (-V / 2 - ENERGY) / KT))
    t = transmission(P, 0.0 if frozen else V, dev)
    return PREF * np.sum(t * supply) * DE


def transmission_ode(P, dev, energy=0.0):
    """Zero-bias transmission by adaptive integration of the wave equation."""
    k = np.sqrt(C * (energy + E_FERMI))
    y = np.array([1.0 + 0j, 1j * k])
    edges = [D / 2 + PAD, D / 2, -D / 2, -D / 2 - PAD]
    for hi, lo in zip(edges[:-1], edges[1:]):
        def rhs(z, w, lo=lo, hi=hi):
            zz = min(max(z, lo + 1e-9), hi - 1e-9)
            u = float(profile(zz, P, 0.0, dev))
            return np.array([w[1], C * (u - energy) * w[0]])
        sol = solve_ivp(rhs, (hi, lo), y, method="DOP853",
                        rtol=1e-10, atol=1e-12)
        assert sol.success
        y = sol.y[:, -1]
    return 1 / abs((y[0] + y[1] / (1j * k)) / 2)**2


def poisson_faces(P, V, dev):
    """Electron energy shifts at the barrier faces from finite volumes."""
    h = 0.005
    npad, nb = int(round(PAD / h)), int(round(D / h))
    n = 2 * npad + nb + 1
    eps = np.full(n - 1, EPS_E)
    eps[npad:npad + nb] = EPS_B
    pol = np.zeros(n - 1)
    pol[npad:npad + nb] = P / EPS0_NM
    screen, bulk = np.zeros(n), np.zeros(n)
    screen[:npad + 1] = EPS_E / dev["lam"][0]**2
    screen[npad + nb:] = EPS_E / dev["lam"][1]**2
    screen[[npad, npad + nb]] *= 0.5
    bulk[:npad + 1], bulk[npad + nb:] = -V / 2, V / 2
    ab, rhs = np.zeros((3, n)), bulk.copy()
    ab[1] = 1.0
    ab[1, 1:-1] = -(eps[1:] + eps[:-1]) / h - screen[1:-1] * h
    ab[0, 2:] = eps[1:] / h
    ab[2, :-2] = eps[:-1] / h
    rhs[1:-1] = np.diff(pol) - screen[1:-1] * h * bulk[1:-1]
    pot = solve_banded((1, 1), ab, rhs)
    return -pot[npad], -pot[npad + nb]


def lattice_modes(onsite, energy=0.3):
    """Transmission of each left-incident mode through a 2D lattice region."""
    length, width = onsite.shape
    hop = -(np.eye(width, k=1) + np.eye(width, k=-1))
    eps, modes = np.linalg.eigh(hop)
    x = (energy - eps) / 2
    assert np.all(np.abs(x) < 1)
    self_energy = (modes * (x - 1j * np.sqrt(1 - x**2))) @ modes.T
    gamma = 2 * np.sqrt(1 - x**2)
    ham = np.kron(np.eye(length), hop) + np.diag(onsite.ravel()) + 0j
    ham -= np.kron(np.eye(length, k=1) + np.eye(length, k=-1), np.eye(width))
    ham[:width, :width] += self_energy
    ham[-width:, -width:] += self_energy
    green = np.linalg.inv(energy * np.eye(length * width) - ham)
    g = modes.T @ green[-width:, :width] @ modes
    return np.sum(gamma[:, None] * np.abs(g)**2 * gamma[None, :], axis=0)


sym = device()
uneq = device(lam=(0.14, 0.20))
capped = device(cap=0.5)

# Electrostatics against the finite-volume solution, with and without bias
for dev in (sym, uneq):
    for bias in (0.0, 0.1):
        ul, ur = face_shifts(P0, bias, dev)
        nl, nr = poisson_faces(P0, bias, dev)
        assert abs(nl - bias / 2 - ul) < 2e-3 * abs(ul)
        assert abs(nr + bias / 2 - ur) < 2e-3 * abs(ur)

# Single-channel reciprocity by direct integration, and check of the slices
t_up, t_down = transmission_ode(P0, sym), transmission_ode(-P0, sym)
assert abs(t_up / t_down - 1) < 1e-6
t_slice = transmission(P0, 0.0, sym)[np.argmin(np.abs(ENERGY))]
assert abs(t_slice / t_up - 1) < 1e-3

# Many coupled channels: the sum is protected, a single mode is not
rng = np.random.default_rng(3)
rough = rng.uniform(0, 1.0, (10, 4))
mirror = rough + rough[::-1]
ramp = np.linspace(-0.6, 0.6, 10)[:, None]
m_up, m_down = lattice_modes(mirror + ramp), lattice_modes(mirror - ramp)
assert abs(m_up.sum() / m_down.sum() - 1) < 1e-9
assert abs(m_up[0] / m_down[0] - 1) > 1e-3
r_up = lattice_modes(2 * rough + ramp).sum()
r_down = lattice_modes(2 * rough - ramp).sum()
assert abs(r_up / r_down - 1) > 1e-3

# Zero-bias conductance, also as the slope of the full current
g_up, g_down = conductance(P0, sym), conductance(-P0, sym)
assert abs(g_up / g_down - 1) < 1e-8
v = 0.002
slope = (current(P0, v, sym) - current(P0, -v, sym)) / (2 * v)
assert abs(slope / g_up - 1) < 1e-3

# Finite bias: reflection relation, quadratic onset, frozen-barrier control
biases = (0.02, 0.05, 0.10, 0.20)
table = []
for v in biases:
    jp, jm = current(P0, v, sym), current(-P0, v, sym)
    assert abs(jm / -current(P0, -v, sym) - 1) < 1e-8
    fp, fm = current(P0, v, sym, True), current(-P0, v, sym, True)
    assert abs(fp / fm - 1) < 1e-8
    table.append((v, jp, jm, 200 * (jp - jm) / (jp + jm)))
diff = [current(P0, v, sym) - current(-P0, v, sym) for v in (0.005, 0.01)]
growth = diff[1] / diff[0]
assert abs(growth - 4) < 0.12
g2 = diff[0] / (2 * 0.005**2)
assert abs(table[2][3]) > 0.01

# Unequal electrodes: the mean-barrier shift accounts for the effect
u_up, u_down = conductance(P0, uneq), conductance(-P0, uneq)
shift = sum(face_shifts(P0, 0.0, uneq)) / 2
lam_mean = (sum(uneq["lam"]) / 2,) * 2
s_up = conductance(P0, device(lam_mean, 1.0 + shift))
s_down = conductance(-P0, device(lam_mean, 1.0 - shift))
log_full, log_shift = np.log(u_up / u_down), np.log(s_up / s_down)
assert abs(log_full) > 0.3
assert abs(log_shift / log_full - 1) < 0.2

# Equal electrodes but a one-sided fixed layer
c_up, c_down = conductance(P0, capped), conductance(-P0, capped)
assert abs(np.log(c_up / c_down)) > 0.02

# Sizes of neglected effects and of thermal contributions
ul, ur = face_shifts(P0, 0.0, sym)
field = (ul - ur) / D * 10
read_field = ((ul - ur) - 0.1 - np.subtract(*face_shifts(P0, 0.1, sym))) / D
eps_opt = 5.0
image = sc.e * np.log(2) / (4 * np.pi * sc.epsilon_0 * eps_opt * D * 1e-9)
g_image = conductance(P0, device(phi=1.0 - image))
kappa = np.sqrt(C * sym["phi"])
mass_factor = np.exp(2 * kappa * D * (1 - np.sqrt(0.5)))
top = sym["phi"] + max(ul, ur)
over = conductance(P0, sym, FERMI * (ENERGY > top)) / g_up
g_cold = conductance(P0, sym, np.heaviside(-np.round(ENERGY, 9), 0.5))
g_weak = conductance(-0.95 * P0, sym)
density = (2 * sc.m_e * E_FERMI * sc.e)**1.5 / (3 * np.pi**2 * sc.hbar**3)
lam_tf = np.sqrt(2 * EPS_E * sc.epsilon_0 * E_FERMI / (3 * density * sc.e))

print(f"barrier thickness {D:.1f} nm, mean height {sym['phi']:.1f} eV")
print(f"polarization {P0 * 100:.0f} uC/cm2, temperature {TEMP:.0f} K")
print(f"relative permittivity: barrier {EPS_B:.0f}, electrode {EPS_E:.0f}")
print(f"electrode Fermi energy {E_FERMI:.1f} eV, mass = electron mass")
print(f"screening length used {sym['lam'][0]:.2f} nm")
print(f"Thomas-Fermi length for these electrodes {lam_tf * 1e9:.3f} nm")
print(f"screening charge {ul * EPS_E / 0.14 * EPS0_NM * 100:.2f} uC/cm2")
print(f"face shifts for +P: left {ul:+.4f} eV, right {ur:+.4f} eV")
print(f"barrier faces for +P: {1 + ul:.4f} eV and {1 + ur:.4f} eV")
print(f"depolarizing field in barrier {field:.3f} MV/cm")
print(f"T at Fermi energy: +P {t_up:.6e}, -P {t_down:.6e}")
print(f"relative difference of these T {abs(t_up / t_down - 1):.1e}")
print(f"lattice total T: +P {m_up.sum():.8f}, -P {m_down.sum():.8f}")
print(f"lattice lowest mode T: +P {m_up[0]:.6f}, -P {m_down[0]:.6f}")
print(f"lattice without mirror: +P {r_up:.6f}, -P {r_down:.6f}")
print(f"zero-bias G: +P {g_up:.6e}, -P {g_down:.6e} S/cm2")
print(f"relative difference of these G {abs(g_up / g_down - 1):.1e}")
print(f"resistance-area product {1 / g_up:.3e} ohm cm2")
for v, jp, jm, pc in table:
    print(f"V={v:.2f} V: J(+P) {jp:.5e}, J(-P) {jm:.5e} A/cm2, "
          f"diff/mean {pc:+.3f} %")
print(f"growth of J difference when V doubles (5 to 10 mV) {growth:.4f}")
print(f"G2/G for +P {g2 / g_up:+.5f} 1/V")
print(f"frozen barrier, V=0.20 V: relative difference {abs(fp/fm-1):.1e}")
print(f"unequal electrodes: screening {uneq['lam'][0]:.2f} and "
      f"{uneq['lam'][1]:.2f} nm")
print(f"  mean barrier shift for +P {shift:+.4f} eV")
print(f"  G(+P) {u_up:.4e}, G(-P) {u_down:.4e} S/cm2")
print(f"  ratio G(+P)/G(-P) {u_up / u_down:.3f}")
print(f"  ratio from mean barrier shift alone {s_up / s_down:.3f}")
print(f"one-sided layer: {CAP_WIDTH:.1f} nm, extra {capped['cap']:.1f} eV")
print(f"  G(+P) {c_up:.4e}, G(-P) {c_down:.4e} S/cm2")
print(f"  ratio G(+P)/G(-P) {c_up / c_down:.4f}")
print(f"image lowering at midplane (eps {eps_opt:.0f}) {image:.4f} eV")
print(f"  G factor if whole barrier drops so {g_image / g_up:.2f}")
print(f"G factor for half barrier mass (exponent only) {mass_factor:.1f}")
print(f"over-barrier share of G {over:.2e}")
print(f"G at {TEMP:.0f} K over G at zero temperature {g_up / g_cold:.3f}")
print(f"G(+P)/G(-0.95 P), unequal polarizations {g_up / g_weak:.5f}")
print(f"band bending over Fermi energy {ul / E_FERMI:.3f}")
print(f"barrier field change at 0.10 V read {abs(read_field) * 10:.3f} MV/cm")
print("no test failed")
```

Printed output:

```
barrier thickness 3.0 nm, mean height 1.0 eV
polarization 15 uC/cm2, temperature 300 K
relative permittivity: barrier 60, electrode 4
electrode Fermi energy 3.0 eV, mass = electron mass
screening length used 0.14 nm
Thomas-Fermi length for these electrodes 0.137 nm
screening charge 6.25 uC/cm2
face shifts for +P: left +0.2471 eV, right -0.2471 eV
barrier faces for +P: 1.2471 eV and 0.7529 eV
depolarizing field in barrier 1.647 MV/cm
T at Fermi energy: +P 1.402172e-13, -P 1.402172e-13
relative difference of these T 6.0e-11
lattice total T: +P 1.86527312, -P 1.86527312
lattice lowest mode T: +P 0.241240, -P 0.150687
lattice without mirror: +P 1.531228, -P 1.014719
zero-bias G: +P 2.035560e-04, -P 2.035560e-04 S/cm2
relative difference of these G 1.1e-15
resistance-area product 4.913e+03 ohm cm2
V=0.02 V: J(+P) 4.09253e-06, J(-P) 4.07967e-06 A/cm2, diff/mean +0.315 %
V=0.05 V: J(+P) 1.04546e-05, J(-P) 1.03723e-05 A/cm2, diff/mean +0.790 %
V=0.10 V: J(+P) 2.24645e-05, J(-P) 2.21070e-05 A/cm2, diff/mean +1.604 %
V=0.20 V: J(+P) 5.86726e-05, J(-P) 5.67207e-05 A/cm2, diff/mean +3.383 %
growth of J difference when V doubles (5 to 10 mV) 4.0034
G2/G for +P +0.07867 1/V
frozen barrier, V=0.20 V: relative difference 8.9e-16
unequal electrodes: screening 0.14 and 0.20 nm
  mean barrier shift for +P -0.0471 eV
  G(+P) 4.1080e-04, G(-P) 1.0391e-04 S/cm2
  ratio G(+P)/G(-P) 3.954
  ratio from mean barrier shift alone 4.010
one-sided layer: 0.6 nm, extra 0.5 eV
  G(+P) 5.1584e-05, G(-P) 5.9617e-05 S/cm2
  ratio G(+P)/G(-P) 0.8653
image lowering at midplane (eps 5) 0.0665 eV
  G factor if whole barrier drops so 2.71
G factor for half barrier mass (exponent only) 8129.4
over-barrier share of G 3.92e-10
G at 300 K over G at zero temperature 1.285
G(+P)/G(-0.95 P), unequal polarizations 1.00423
band bending over Fermi energy 0.082
barrier field change at 0.10 V read 0.139 MV/cm
no test failed
```
